# Decay length of remote-phonon coupling for a silicon electron at rest: a numerical check

```python
"""Remote-phonon absorption by a silicon electron at a subband minimum.

Result under test: q0 = sqrt(2 m E)/hbar is near 0.25 per nm for m = 0.19 m0
and E = 12.4 meV; squared coupling decays over L0 = 1/(2 q0), near 2 nm, with
interlayer thickness t. Images in the layered stack shorten the local length.
Units: nm, eV. eps_s, eps_ox, eps_h: silicon, interlayer, high-k film.
eps_hi and eps_lo: film permittivity above and below the soft mode.
green = potential response at the silicon surface times eps0, in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

# Inputs: rough typical values for an HfO2-like gate stack on silicon
mass, phonon, temp, t_il = 0.19, 0.0124, 300.0, 1.0
eps_s, eps_ox, eps_lo, eps_hi = 11.7, 3.9, 22.0, 6.6
film, mobility, heavy, alpha = 3.0, 200.0, 0.92, 0.5
barrier, mass_ox, depth_mean = 3.1, 0.5, 1.2
kin0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18    # eV nm^2
kin = kin0 / mass
kt = sc.k * temp / sc.e
e2_eps0 = sc.e / sc.epsilon_0 * 1e9               # eV nm

q0 = np.sqrt(phonon / kin)
L0 = 1 / (2 * q0)
bose = 1 / np.expm1(phonon / kt)
assert abs(q0 - 0.25) < 0.005 and abs(L0 - 2.0) < 0.05


# Golden-rule sums: angular formula against a Cartesian sum over final states
def angular_sums(k, t, count=2000):
    """Angular means of exp(-2qt)/q and of 2 exp(-2qt)."""
    theta = (np.arange(count) + 0.5) * np.pi / count
    kf = np.sqrt(k**2 + q0**2)
    q = np.sqrt(k**2 + kf**2 - 2 * k * kf * np.cos(theta))
    damp = np.exp(-2 * q * t)
    return np.mean(damp / q), np.mean(2 * damp)


def cartesian_length(k, t):
    """Decay length from a final-state sum with a narrow energy window."""
    axis = np.arange(-0.4, 0.4, 0.001) + 0.0005
    kx, ky = np.meshgrid(axis, axis)
    mismatch = kin * (kx**2 + ky**2 - k**2) - phonon
    window = np.exp(-0.5 * (mismatch / 0.0003)**2)
    q = np.hypot(kx - k, ky)
    rates = [np.sum(window * np.exp(-2 * q * tt) / q)
             for tt in (t - 0.05, t + 0.05)]
    return 0.1 / np.log(rates[0] / rates[1])


assert np.isclose(cartesian_length(0.0, t_il), L0, rtol=3e-3)
top, bottom = angular_sums(0.2, t_il)
assert np.isclose(cartesian_length(0.2, t_il), top / bottom, rtol=5e-3)

# Boltzmann average over starting energies (constant density of states)
energies = (np.arange(600) + 0.5) * 15 * kt / 600
sums = np.array([angular_sums(np.sqrt(en / kin), t_il) for en in energies])
weights = np.exp(-energies / kt)
L_thermal = weights @ sums[:, 0] / (weights @ sums[:, 1])
assert L_thermal > L0
k_th = np.sqrt(kt / kin)
kf_th = np.sqrt(k_th**2 + q0**2)


# Electrostatics of the stack
def green(q, t, eps_h, ox=eps_ox):
    g = (eps_h - ox) / (eps_h + ox)
    x = np.exp(-2 * q * t)
    return 1 / (q * (eps_s + ox * (1 + g * x) / (1 - g * x)))


def fd_green(q, t, eps_h, ox=eps_ox, depth=40.0):
    """Finite-difference Poisson response; potential is zero at both ends."""
    h, upper = 0.01, 40.0
    cells = round((depth + upper) / h)
    z = -depth + (np.arange(cells) + 0.5) * h
    eps = np.where(z < 0, eps_h, np.where(z < t, ox, eps_s))
    band = np.zeros((3, cells - 1))
    band[1] = (eps[1:] + eps[:-1]) * (1 / h**2 + q**2 / 2)
    band[0, 1:] = -eps[1:-1] / h**2
    band[2, :-1] = -eps[1:-1] / h**2
    source = np.zeros(cells - 1)
    site = round((depth + t) / h) - 1
    source[site] = 1 / h
    return solve_banded((1, 1), band, source)[site]


def strength(q, t, scale=1.0):
    return green(q, t, eps_hi * scale) - green(q, t, eps_lo * scale)


def local_length(q, t, scale=1.0):
    s = (eps_s - eps_ox) / (eps_s + eps_ox)
    total = 1.0
    for eps_h in (eps_hi * scale, eps_lo * scale):
        y = s * (eps_h - eps_ox) / (eps_h + eps_ox) * np.exp(-2 * q * t)
        total += y / (1 - y)
    return 1 / (2 * q * total)


def fd_length(q, t, ox=eps_ox, depth=40.0):
    b = [fd_green(q, tt, eps_hi, ox, depth)
         - fd_green(q, tt, eps_lo, ox, depth) for tt in (t - 0.05, t + 0.05)]
    return 0.1 / np.log(b[0] / b[1])


gate_scale = 1 / np.tanh(q0 * film)
for eps_h in (eps_hi, eps_lo):
    assert np.isclose(fd_green(q0, t_il, eps_h), green(q0, t_il, eps_h),
                      rtol=1e-4)
    assert np.isclose(fd_green(q0, t_il, eps_h, depth=film),
                      green(q0, t_il, eps_h * gate_scale), rtol=1e-4)
L_image = local_length(q0, t_il)
L_thick = local_length(q0, 8.0)
L_gate = local_length(q0, t_il, gate_scale)
assert np.isclose(fd_length(q0, t_il), L_image, rtol=2e-3)
assert np.isclose(fd_length(q0, 8.0), L_thick, rtol=2e-3)
assert np.isclose(fd_length(q0, t_il, depth=film), L_gate, rtol=2e-3)
assert np.isclose(fd_length(q0, t_il, ox=eps_s), L0, rtol=2e-3)
assert L_image < L_thick < L0


# Zero-point coupling equals quantum times relaxation energy (hbar = M = 1)
def oscillator(force, omega=1.3):
    x = np.linspace(-8, 8, 801)
    h = x[1] - x[0]
    diagonal = 1 / h**2 + omega**2 * x**2 / 2 + force * x
    values, vectors = eigh_tridiagonal(diagonal, np.full(800, -0.5 / h**2),
                                       select='i', select_range=(0, 1))
    return x, values, vectors


push = 0.4
x_osc, free, states = oscillator(0.0)
_, displaced, _ = oscillator(push)
element = push * np.sum(states[:, 0] * x_osc * states[:, 1])
assert np.isclose(element**2, (free[1] - free[0]) * (free[0] - displaced[0]),
                  rtol=2e-3)


# Interface mode if 12.4 meV is the transverse optical energy of the film
def mode_energy(q, t):
    s = (eps_s - eps_ox) / (eps_s + eps_ox)
    x = np.exp(-2 * q * t)
    facing = eps_ox * (1 + s * x) / (1 - s * x)
    return phonon * np.sqrt((eps_lo + facing) / (eps_hi + facing))


q_mode = brentq(lambda q: kin * q**2 - mode_energy(q, t_il), 0.1, 1.0)
w_mode = mode_energy(q_mode, t_il)
for w in (0.005, 0.010, 0.015, 0.030):
    eps_w = eps_hi + (eps_lo - eps_hi) * phonon**2 / (phonon**2 - w**2)
    pole = (green(q_mode, t_il, eps_hi)
            - strength(q_mode, t_il) * w_mode**2 / (w_mode**2 - w**2))
    assert np.isclose(green(q_mode, t_il, eps_w), pole, rtol=1e-9)

# Degeneracy and static screening at two sheet densities, with every electron
# in the lowest subband. Screening takes the long-wavelength response of a
# zero-depth sheet at the silicon surface, with the film at eps_lo.
dos = 4 / (4 * np.pi * kin)                       # two valleys, two spins


def density(mu):
    return quad(lambda en: dos / (1 + np.exp((en - mu) / kt)), 0, 1.2,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]


gas = []
for n_cm in (1e12, 1e13):
    n = n_cm * 1e-14
    mu = kt * np.log(np.expm1(n / (dos * kt)))
    slope = dos * (1 - np.exp(-n / (dos * kt)))
    assert np.isclose(density(mu), n, rtol=1e-6)
    assert np.isclose((density(mu + 1e-3) - density(mu - 1e-3)) / 2e-3,
                      slope, rtol=1e-3)
    occupied = 1 / (1 + np.exp((phonon - mu) / kt))
    screen = 1 / (1 + e2_eps0 * green(q0, t_il, eps_lo) * slope)**2
    gas.append((n_cm, mu, occupied, screen))

# Finite depth of the subband, density proportional to z^2 exp(-b z)
b = 3 / depth_mean
form = (b / (b + q0))**3
form_quad = quad(lambda z: b**3 * z**2 / 2 * np.exp(-(b + q0) * z), 0, 40)[0]
mean_quad = quad(lambda z: b**3 * z**3 / 2 * np.exp(-b * z), 0, 40)[0]
assert np.isclose(form, form_quad, rtol=1e-6)
assert np.isclose(mean_quad, depth_mean, rtol=1e-6)

# Some other neglected effects (polar modes of the interlayer are not treated)
tau = mobility * 1e-4 * mass * sc.m_e / sc.e
width = sc.hbar / (tau * sc.e)
q_wide = np.sqrt((phonon + width / 2) / kin)
q_heavy = np.sqrt(phonon * heavy / kin0)
q_nonpar = np.sqrt(phonon * (1 + alpha * phonon) / kin)
penetration = 1 / (2 * np.sqrt(barrier * mass_ox / kin0))
retard = phonon * sc.e / (sc.hbar * sc.c) * 1e-9 / q0


def show(label, value, unit='', fmt='.3f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


show('in-plane mass', mass, 'm0', '.2f')
show('absorbed phonon energy', phonon * 1e3, 'meV', '.1f')
show('temperature', temp, 'K', '.0f')
show('interlayer thickness t', t_il, 'nm', '.1f')
show('permittivity silicon', eps_s, '', '.1f')
show('permittivity interlayer', eps_ox, '', '.1f')
show('film permittivity below mode', eps_lo, '', '.1f')
show('film permittivity above mode', eps_hi, '', '.1f')
show('hbar^2/(2m)', kin, 'eV nm^2', '.4f')
show('phonon wavevector q0', q0, '1/nm', '.4f')
show('potential decay length 1/q0', 1 / q0, 'nm')
show('squared-coupling decay length L0', L0, 'nm')
show('bare factor exp(-2 q0 t)', np.exp(-2 * q0 * t_il))
show('Bose number N', bose)
show('stack factor, t against zero', strength(q0, t_il) / strength(q0, 0))
show('local length with images at t', L_image, 'nm')
show('local length with images at 8 nm', L_thick, 'nm')
show('film thickness before metal gate', film, 'nm', '.1f')
show('local length with metal gate', L_gate, 'nm')
show('gate/no-gate strength at fixed quantum',
     strength(q0, t_il, gate_scale) / strength(q0, t_il))
show('interface mode if 12.4 is transverse', w_mode * 1e3, 'meV', '.2f')
show('wavevector for that mode', q_mode, '1/nm', '.4f')
show('bare length for that mode', 1 / (2 * q_mode), 'nm')
show('image-corrected length for that mode', local_length(q_mode, t_il), 'nm')
show('thermal energy kT', kt * 1e3, 'meV', '.2f')
show('smallest q, start at kT', kf_th - k_th, '1/nm')
show('largest q, start at kT', kf_th + k_th, '1/nm')
show('thermal local length, no images', L_thermal, 'nm')
show('heavy in-plane mass, other valleys', heavy, 'm0', '.2f')
show('q along heavy direction', q_heavy, '1/nm')
show('length along heavy direction', 1 / (2 * q_heavy), 'nm')
show('nonparabolicity', alpha, '1/eV', '.1f')
show('nonparabolic rise of q', 100 * (q_nonpar / q0 - 1), 'percent', '.2f')
show('mobility', mobility, 'cm2/Vs', '.0f')
show('scattering time', tau * 1e15, 'fs', '.1f')
show('collision broadening hbar/tau', width * 1e3, 'meV', '.1f')
show('q at upper half-width', q_wide, '1/nm')
show('length at upper half-width', 1 / (2 * q_wide), 'nm')
for n_cm, mu, occupied, screen in gas:
    tag = f'n={n_cm:.0e} cm^-2, '
    show(tag + 'Fermi level above minimum', mu * 1e3, 'meV', '.1f')
    show(tag + 'final-state occupation', occupied)
    show(tag + 'static screening of square', screen, '', '.4f')
show('mean electron depth', depth_mean, 'nm', '.1f')
show('squared form factor', form**2)
show('oxide barrier', barrier, 'eV', '.1f')
show('oxide tunnelling mass', mass_ox, 'm0', '.1f')
show('density penetration length', penetration, 'nm')
show('retardation ratio omega/(c q0)', retard, '', '.1e')
print('done: every assertion held')
```

It prints:

```
in-plane mass: 0.19 m0
absorbed phonon energy: 12.4 meV
temperature: 300 K
interlayer thickness t: 1.0 nm
permittivity silicon: 11.7
permittivity interlayer: 3.9
film permittivity below mode: 22.0
film permittivity above mode: 6.6
hbar^2/(2m): 0.2005 eV nm^2
phonon wavevector q0: 0.2487 1/nm
potential decay length 1/q0: 4.021 nm
squared-coupling decay length L0: 2.011 nm
bare factor exp(-2 q0 t): 0.608
Bose number N: 1.625
stack factor, t against zero: 0.475
local length with images at t: 1.484 nm
local length with images at 8 nm: 1.993 nm
film thickness before metal gate: 3.0 nm
local length with metal gate: 1.357 nm
gate/no-gate strength at fixed quantum: 0.863
interface mode if 12.4 is transverse: 18.16 meV
wavevector for that mode: 0.3010 1/nm
bare length for that mode: 1.661 nm
image-corrected length for that mode: 1.266 nm
thermal energy kT: 25.85 meV
smallest q, start at kT: 0.078 1/nm
largest q, start at kT: 0.796 1/nm
thermal local length, no images: 2.086 nm
heavy in-plane mass, other valleys: 0.92 m0
q along heavy direction: 0.547 1/nm
length along heavy direction: 0.914 nm
nonparabolicity: 0.5 1/eV
nonparabolic rise of q: 0.31 percent
mobility: 200 cm2/Vs
scattering time: 21.6 fs
collision broadening hbar/tau: 30.5 meV
q at upper half-width: 0.371 1/nm
length at upper half-width: 1.347 nm
n=1e+12 cm^-2, Fermi level above minimum: -33.3 meV
n=1e+12 cm^-2, final-state occupation: 0.146
n=1e+12 cm^-2, static screening of square: 0.2125
n=1e+13 cm^-2, Fermi level above minimum: 60.6 meV
n=1e+13 cm^-2, final-state occupation: 0.866
n=1e+13 cm^-2, static screening of square: 0.0284
mean electron depth: 1.2 nm
squared form factor: 0.566
oxide barrier: 3.1 eV
oxide tunnelling mass: 0.5 m0
density penetration length: 0.078 nm
retardation ratio omega/(c q0): 2.5e-04
done: every assertion held
```
